# Plane-wave cutoff and basis size for a 1s core state

**Question.** A plane-wave basis keeps all reciprocal lattice vectors with \(|\mathbf G|\le G_c\), that is, kinetic energies up to \(E_{\rm cut}=G_c^2/2\). How must \(E_{\rm cut}\) and the number of plane waves \(N\) grow with the nuclear charge \(Z\) if a 1s core state is to be described with fixed relative accuracy? How large are they for silicon, and does this rule out an all-electron plane-wave calculation?

**Answer.** Hartree atomic units are used throughout. The model is one non-relativistic electron bound to a point nucleus, \(H_Z=-\tfrac12\nabla^2-Z/r\), with ground state \(\psi=(Z^3/\pi)^{1/2}e^{-Zr}\) and energy \(E=-Z^2/2\); the other electrons are added later. The lowest eigenvalue of \(H_Z\) within the basis is \(E(G_c)\). By the variational principle it lies above the exact ground-state energy in the same cell, which approaches \(E\) when the cell is large compared with the orbital (in a small periodic cell it can lie below \(E\)). The accuracy is measured by
\[
\delta=\frac{E(G_c)-E}{|E|},\qquad x=\frac{G_c}{Z}.
\]

### The exponents from length scaling

Define \((U\chi)(\mathbf r)=Z^{3/2}\chi(Z\mathbf r)\). The substitution \(\mathbf r'=Z\mathbf r\) gives \(\int|U\chi|^2d^3r=\int|\chi|^2d^3r'\), so \(U\) preserves norms. Each derivative of \(\chi(Z\mathbf r)\) brings a factor \(Z\), and \(Z/r=Z^2/(Zr)\), so
\[
H_ZU\chi=Z^{3/2}\Big[-\tfrac12Z^2(\nabla^2\chi)(Z\mathbf r)-\frac{Z^2}{Zr}\chi(Z\mathbf r)\Big]=Z^2\,UH_1\chi .
\]
A plane wave \(e^{i\mathbf q\cdot\mathbf r}\) is mapped to a multiple of \(e^{iZ\mathbf q\cdot\mathbf r}\). Hence \(U\) maps the basis with cutoff \(G_c/Z\) in a periodic cell of edge \(ZL\) one-to-one onto the basis with cutoff \(G_c\) in a cell of edge \(L\). Let each nucleus act only out to \(L/2\), so that periodic images add no constant shift; this cut scales in the same way. For every trial function \(\langle U\chi|H_Z|U\chi\rangle/\langle U\chi|U\chi\rangle=Z^2\langle\chi|H_1|\chi\rangle/\langle\chi|\chi\rangle\), and minimizing both sides gives, exactly,
\[
E(Z,G_c,L)=Z^2E(1,G_c/Z,ZL).
\]
When \(ZL\gg1\) the orbital is negligible at the cell boundary, and when \(G_cL\gg1\) the allowed \(\mathbf G\) fill the sphere densely. In that regime the last argument drops out, and since \(|E|\propto Z^2\) as well, \(\delta\) is a function of \(x\) alone. A fixed \(\delta\) fixes \(x\), so
\[
G_c=xZ,\qquad E_{\rm cut}=\tfrac12x^2Z^2 .
\]
A cell of volume \(\Omega\) has one reciprocal lattice vector per volume \((2\pi)^3/\Omega\). Dividing the volume of the cutoff sphere by this gives, for many vectors in the sphere,
\[
N\simeq\frac{4\pi G_c^3/3}{(2\pi)^3/\Omega}=\frac{\Omega G_c^3}{6\pi^2}=\frac{\Omega x^3Z^3}{6\pi^2}.
\]
The law \(N\propto Z^3\) holds at fixed \(\Omega\). If the cell shrank as \(1/Z\) along with the orbital, \(N\) would not grow. The cell, however, is set by valence bonding, while plane waves resolve all of it equally finely, so the resolution that the core needs is paid for everywhere.

### The size: \(\delta\) as a function of \(x\)

Scaling does not say how large \(x\) is; that needs the momentum tail of \(\psi\). With \(\phi(\mathbf p)=(2\pi)^{-3/2}\int e^{-i\mathbf p\cdot\mathbf r}\psi\,d^3r\), the angular integral of the exponential is \(4\pi\sin(pr)/(pr)\), and
\[
\int_0^\infty re^{-Zr}\sin pr\,dr={\rm Im}\frac{1}{(Z-ip)^2}={\rm Im}\frac{(Z+ip)^2}{(Z^2+p^2)^2}=\frac{2Zp}{(Z^2+p^2)^2}.
\]
Collecting factors,
\[
\phi(p)=\frac{4\pi}{(2\pi)^{3/2}p}\Big(\frac{Z^3}{\pi}\Big)^{1/2}\frac{2Zp}{(Z^2+p^2)^2}=\frac{A\,Z^{5/2}}{(p^2+Z^2)^2},\qquad A=\frac{2\sqrt2}{\pi}.
\]
The tail is a power law, \(p^{-4}\), the Fourier image of the kink of \(e^{-Zr}\) at the nucleus.

Split \(\psi=\psi_P+\psi_Q\), where \(\psi_P\) holds momenta up to \(G_c\) and \(\psi_Q\) the rest, with \(n_Q=\langle\psi_Q|\psi_Q\rangle\). Insert \(\psi_P=\psi-\psi_Q\) on both sides of \(H-E\). Of the four terms, the three that contain \(\psi\) vanish, because \((H-E)\psi=0\) and \(H\) is Hermitian:
\[
W\equiv\langle\psi_P|H-E|\psi_P\rangle=\langle\psi_Q|H-E|\psi_Q\rangle=T_Q+V_{QQ}-E\,n_Q .
\]
The trial function \(\psi_P\) therefore has energy \(E+W/(1-n_Q)\). With \(p=Zt\), \(A^2=8/\pi^2\) and \((1+t^2)^{-4}=t^{-8}(1-4t^{-2}+\dots)\),
\[
n_Q=\frac{32}{\pi}\int_x^\infty\frac{t^2dt}{(1+t^2)^4}\simeq\frac{32}{5\pi x^5},
\]
\[
T_Q=\frac{16Z^2}{\pi}\int_x^\infty\frac{t^4dt}{(1+t^2)^4}=\frac{16Z^2}{\pi}\Big[\frac1{3x^3}-\frac4{5x^5}+\dots\Big].
\]
The lost norm falls as \(x^{-5}\) but the lost kinetic energy only as \(x^{-3}\), because of the weight \(p^2/2\).

For \(V_{QQ}\), the transform \(\int e^{-i\mathbf k\cdot\mathbf r}r^{-1}d^3r=4\pi/k^2\) gives the momentum kernel \(-4\pi Z/[(2\pi)^3|\mathbf p-\mathbf q|^2]=-Z/(2\pi^2|\mathbf p-\mathbf q|^2)\). Its integral over the directions of \(\mathbf q\), with \(\mu\) the cosine of the angle to \(\mathbf p\), is
\[
2\pi\int_{-1}^1\frac{d\mu}{p^2+q^2-2pq\mu}=\frac{2\pi}{2pq}\ln\frac{(p+q)^2}{(p-q)^2}=\frac{2\pi}{pq}\ln\Big|\frac{p+q}{p-q}\Big| ,
\]
and therefore
\[
(V\psi_Q)(p)=-\frac{Z}{\pi p}\int_{G_c}^\infty q\,\phi(q)\ln\Big|\frac{p+q}{p-q}\Big|dq .
\]
Multiply by \(4\pi p^2\phi(p)\), integrate over \(p>G_c\), use \(\phi\simeq AZ^{5/2}p^{-4}\), and substitute \(p=G_c/u\), \(q=G_c/v\), under which \(p^{-3}dp\to G_c^{-2}u\,du\):
\[
V_{QQ}\simeq-4ZA^2Z^5G_c^{-4}I=-\frac{32Z^2}{\pi^2x^4}I,\qquad I=\int_0^1\!\!\int_0^1uv\ln\Big|\frac{u+v}{u-v}\Big|du\,dv .
\]
The integrand is symmetric, so \(I\) is twice the part with \(v<u\). Setting \(v=ut\) gives \(I=2\int_0^1u^3du\,J=J/2\) with \(J=\int_0^1t\ln\frac{1+t}{1-t}dt\). The series \(\ln\frac{1+t}{1-t}=2\sum_kt^{2k+1}/(2k+1)\) gives \(J=\sum_k\frac{2}{(2k+1)(2k+3)}=\sum_k\big[\frac1{2k+1}-\frac1{2k+3}\big]=1\), since the sum telescopes. So \(I=1/2\) and \(V_{QQ}\simeq-16Z^2/(\pi^2x^4)\). The neglected \(Z^2/p^2\) terms of \(\phi\) change this at order \(x^{-6}\).

The true minimum in the basis lies below the energy of \(\psi_P\), and the gap must be shown to be small. Take \(\psi_P+\chi\) with \(\chi\) inside the basis and orthogonal to \(\psi_P\). Then \(\langle H-E\rangle=W+2{\rm Re}\langle\chi|\eta\rangle+\langle\chi|H-E|\chi\rangle\), where \(P\) projects on the basis and
\[
\eta=P(H-E)\psi_P=-P(H-E)\psi_Q=-PV\psi_Q .
\]
The last step holds because the kinetic energy and \(E\) do not change momenta, so \(P\) removes them from \(\psi_Q\). Minimizing the quadratic form over \(\chi\) lowers it by \(\Lambda=\langle \eta|(H-E)^{-1}|\eta\rangle\), the inverse being taken in the space of the \(\chi\); the change of norm alters this only at higher order. From the formula for \(V\psi_Q\), with \(p=G_ct\), \(q=G_c\sigma\) and the same series,
\[
\eta(p)\simeq\frac{AZ^{7/2}}{\pi G_c^3}f(t),\qquad f(t)=\frac1t\int_1^\infty\frac{d\sigma}{\sigma^3}\ln\frac{\sigma+t}{\sigma-t}=\sum_{k}\frac{2t^{2k}}{(2k+1)(2k+3)} .
\]
The function \(f\) rises from \(f(0)=2/3\) to \(f(1)=1\). For \(p\gg Z\) the kinetic energy dominates \(H-E\), so the inverse is \(2/p^2\) to leading order; the region \(p\sim Z\) is a fraction \(1/x\) of the range of the resulting integral. The first Coulomb correction to the inverse, \((2/p^2)\,Z/(2\pi^2|\mathbf p-\mathbf q|^2)\,(2/q^2)\), has six inverse powers of momentum against \(d^3p\,d^3q\). With \(\eta\) nearly constant it therefore collects equally from every scale between \(Z\) and \(G_c\), and it raises \(\Lambda\) by a relative amount of order \((\ln x)/x\). This leaves the \(x^{-5}\) term intact and makes the first omitted term in the bracket of \(\delta\) below of order \((\ln x)/x^3\). Then
\[
\Lambda\simeq\frac{A^2Z^7}{\pi^2G_c^6}\int_0^{G_c}4\pi p^2\frac{2}{p^2}f^2dp=\frac{64Z^2}{\pi^3x^5}\int_0^1f^2dt ,
\]
which is of order \(x^{-5}\). Now divide \(T_Q+V_{QQ}-En_Q-\Lambda\) by \(|E|=Z^2/2\) and factor out the leading term \(16Z^2/(3\pi x^3)\). Relative to it, \(V_{QQ}\) is \(-3/(\pi x)\), the second term of \(T_Q\) is \(-12/(5x^2)\), \(-En_Q=16Z^2/(5\pi x^5)\) is \(+3/(5x^2)\), and \(-\Lambda\) is \(-(12/\pi^2x^2)\int f^2\); the factor \(1/(1-n_Q)\) is \(1+O(x^{-5})\). The result for \(x\gg1\) is
\[
\delta=\frac{32}{3\pi x^3}\Big[1-\frac{3}{\pi x}-\frac{c}{x^2}+\dots\Big],\qquad c=\frac95+\frac{12}{\pi^2}\int_0^1f^2dt ,
\]
where \(4/9<\int f^2<1\) confines \(c\) between 2.3 and 3.1; integrating the squared series for \(f\) gives \(\int f^2=0.544\) and \(c=2.46\). To leading order \(\delta\propto E_{\rm cut}^{-3/2}\propto 1/N\): a tenfold gain in accuracy costs a tenfold basis.

### Numerical checks of the law

The numerical check diagonalizes \(H_Z\) without using these formulas. In a large cell both \(H_Z\) and the spherical cutoff are rotationally invariant, so only the s-wave part \(\sin(kr)/(kr)\) of the plane waves enters the 1s state. For \(u=r\psi\) in a sphere of radius \(R\) the basis is \(\sqrt{2/R}\sin k_nr\) with \(k_n=n\pi/R\). From \(2\sin\alpha\sin\beta=[1-\cos(\alpha+\beta)]-[1-\cos(\alpha-\beta)]\) and \({\rm Cin}(z)=\int_0^z(1-\cos t)\,dt/t\),
\[
\langle n|r^{-1}|m\rangle=\frac1R\big[{\rm Cin}((n+m)\pi)-{\rm Cin}(|n-m|\pi)\big].
\]
Each \(k_n\) stands for an interval of width \(\pi/R\) around it, so \(G_c\) is placed midway between the last kept and the first dropped value. This is the midpoint rule for a tail integrand \(\propto k^{-4}\), and it lowers \(\delta\) by a relative amount of about \((\pi/RG_c)^2/2\). For \(Z=1\), \(R\approx20\) bohr and \(x=5\) this is \(5\times10^{-4}\), so at small \(x\) the fourth figure of the radial values below can be low by one unit. Genuine three-dimensional periodic calculations confirm this reduction. With \(x\) defined from the counted \(N\), they give \(\delta=0.03470\) against the radial 0.03469 for \(Z=1\), \(L=16\) bohr, and 0.03424 against 0.03423 for \(Z=2\), \(L=10\) bohr; the asserted tolerance is 3% of the radial value.

The quantity \(S(x)=x[\delta\cdot3\pi x^3/32-1]\) should behave as \(-3/\pi-c/x\), and \(2S(80)-S(40)\) cancels the \(c/x\) term. Diagonalization gives \(-0.9542\), against \(-3/\pi=-0.9549\). A relative error \(\varepsilon\) in the leading coefficient would add about \(\varepsilon x\) to \(S\) and shift this combination by \(120\varepsilon\), so the agreement supports both coefficients unless errors in the two happen to compensate. The relaxation \(\Lambda\) falls between \(x=40\) and 80 with exponent 5.10 (asserted to lie between 4.5 and 5.5); an excess over 5 is expected from the positive \((\ln x)/x\) correction noted above, which decays as \(x\) grows, though its size at these \(x\) is not derived here.

| \(x\) | \(\delta\), diagonalized | leading term | two terms |
|---|---|---|---|
| 5 | \(1.974\times10^{-2}\) | \(2.716\times10^{-2}\) | \(2.197\times10^{-2}\) |
| 10 | \(2.987\times10^{-3}\) | \(3.395\times10^{-3}\) | \(3.071\times10^{-3}\) |
| 20 | \(4.014\times10^{-4}\) | \(4.244\times10^{-4}\) | \(4.041\times10^{-4}\) |

At \(x=20\) the remainder is \((4.0141-4.0415)/4.2441=-0.0065\) of the leading term; multiplied by \(x^2=400\) it corresponds to an effective \(c\approx2.6\), near the derived 2.46; at this \(x\) the effective value still contains the higher-order terms.

For \(\delta=10^{-3}\) the leading term gives \(x=(3.3953/10^{-3})^{1/3}=15.03\), two terms give 14.70, and diagonalization gives 14.633 for each of \(Z=1,2,6,14\), all in spheres of nearly the same physical radius, so that \(ZR\) differs. The cutoffs are 107, 428, 3854 and 20985 Ha, with fitted exponent 2.0000. Explicit counting of fcc reciprocal vectors in the silicon cell defined below gives exponent 2.997. The shortfall comes mainly from \(Z=1\), where the count \(1.416\times10^4\) exceeds the formula \(1.406\times10^4\) by 0.7%, and \(\ln1.007/\ln14\approx0.003\).

### Fixed absolute accuracy

A fixed \(\delta\) permits an absolute error \(\Delta E=\delta Z^2/2\) that itself grows as \(Z^2\). If \(\Delta E\) is fixed instead, the leading term gives
\[
\Delta E\simeq\frac{16Z^5}{3\pi G_c^3}\quad\Rightarrow\quad G_c\propto Z^{5/3},\qquad E_{\rm cut}\propto Z^{10/3},\qquad N\propto Z^5 ,
\]
asymptotically for \(x\gg1\). The second term multiplies \(G_c\) by \((1-3/\pi x)^{1/3}\simeq1-1/(\pi x)\). For \(Z=14\) and \(\Delta E=1\) mHa the leading value is 970.1 bohr\(^{-1}\), and \(970.1\,[1-1/(69\pi)]=965.6\), against 965.5 from diagonalization. Between \(Z=7\) (\(G_c=303.2\) bohr\(^{-1}\), \(x=43.3\)) and \(Z=14\) the computed exponent of \(E_{\rm cut}\) is 3.342; the same factor adds \((2/\pi\ln2)(1/43.3-1/69.0)=0.008\) to \(10/3\), which gives 3.341.

### Silicon

Take \(Z=14\) and the two-atom primitive cell of the diamond structure, with lattice constant roughly 5.4 Å (a rough measured size), \(a=10.20\) bohr. The volume is \(\Omega=a^3/4=265.7\) bohr\(^3\), from the unrounded conversion. Because \(a\) has two figures, results that depend on the cell size deserve no more; further digits are kept below only so that the arithmetic can be followed.

For \(\delta=10^{-3}\), \(G_c=14\times14.633=204.86\) bohr\(^{-1}\) and \(E_{\rm cut}=204.86^2/2=2.10\times10^4\) Ha \(=5.7\times10^5\) eV. The basis is \(N=265.7\times204.86^3/(6\pi^2)=265.7\times8.598\times10^6/59.22=3.86\times10^7\), in agreement with the count. A pseudopotential calculation, in which the core electrons and the cusp are removed, needs a cutoff of roughly 10 Ha (a rough size), for which the count is 411. The ratio is \(3.857\times10^7/411=9.4\times10^4\), about five orders of magnitude.

The 28 electrons occupy 14 spin-paired orbitals. At 16 bytes per complex coefficient and one k-point, storage is \(3.857\times10^7\times14\times16=8.6\) GB. A 64-atom cell has 32 times the volume and 32 times the orbitals, so it needs \(32^2\times8.641\) GB \(=8.8\) TB. For the Fourier grid, write \(\mathbf G=\sum_in_i\mathbf b_i\); then \(n_1=\mathbf G\cdot\mathbf a_1/2\pi\) is bounded by \(m=\lfloor G_c|\mathbf a_1|/2\pi\rfloor\), with \(|\mathbf a_1|=a/\sqrt2\), which gives \(m=235\). Differences \(\mathbf G-\mathbf G'\) run from \(-2m\) to \(2m\), so holding them all needs \(4m+1=941\) points per direction, \(8.3\times10^8\) in all.

This effort still leaves an error of \(10^{-3}\times98.0\) Ha \(=98\) mHa \(=2.7\) eV per 1s electron. For 1 mHa per 1s electron, \(E_{\rm cut}=965.5^2/2=4.66\times10^5\) Ha \(=1.27\times10^7\) eV and \(N=4.0\times10^9\), which is \(9.8\times10^6\) times the pseudopotential basis. Storage becomes about 900 GB for two atoms and about 930 TB for 64, with a grid of \(4433^3=8.7\times10^{10}\) points for two atoms.

### The other electrons

In Hartree–Fock, and in the local-density approximation, the Hartree and exchange terms stay finite at the nucleus. (Gradient-corrected exchange is excluded here: its potential contains a divergence of \(\nabla\rho\), which at the cusp gives a small \(1/r\) term of its own.) Write an s orbital as \(\psi(0)(1-\kappa r+\dots)\). Since \(\nabla^2r=2/r\), the kinetic term contributes \(+\kappa\psi(0)/r\), which must cancel \(-Z\psi(0)/r\); hence \(\kappa=Z\), the bare charge. The orbital shares its kink with \(\psi(0)e^{-Zr}\), whose transform, by the integral above, is \(8\pi Z\psi(0)/[(2\pi)^{3/2}(p^2+Z^2)^2]\). Even powers of \(r\) are smooth and leave no power-law tail, and the next odd power, \(r^3\), gives \(p^{-6}\). Thus
\[
T_Q\simeq\int_{G_c}^\infty4\pi p^2\frac{p^2}{2}\frac{64\pi^2Z^2\psi(0)^2}{8\pi^3p^8}dp=\frac{16Z^2\psi(0)^2}{3G_c^3},
\]
which reduces to the earlier result for \(\psi(0)^2=Z^3/\pi\). A p orbital has the kink \(zr\); multiplying by \(z\) differentiates \(p^{-4}\) once, giving \(p^{-5}\) and \(T_Q\propto G_c^{-5}\). Summing over electrons, the missing kinetic energy is \(16Z^2\rho(0)/(3G_c^3)\) at leading order, with \(\rho(0)\) the density at the nucleus. The Hartree–Fock energy is stationary in the orbitals, so truncation changes it at second order in the removed parts, and the kinetic term should again lead; the program tests \(T_Q\), not a plane-wave Hartree–Fock energy.

Screening enters through \(s=\pi\psi_{1s}(0)^2/Z^3\), and at fixed absolute 1s error \(G_c\) is multiplied by \(s^{1/3}\) and \(N\) by \(s\). Restricted Hartree–Fock in even-tempered Gaussian bases (32 s exponents \(0.05\times2^i\) bohr\(^{-2}\), and for silicon 14 p exponents \(0.2\times2^i\)) gives \(s=0.706\) for He and 0.939 for Si\(^{4+}\), so \(s^{1/3}=0.890\) and 0.979. At fixed absolute error the hydrogenic model overestimates the silicon \(G_c\) by about 2% and \(N\) by about 6% of the hydrogenic values. If the error is instead fixed relative to the screened 1s orbital energy, roughly \(-71\) Ha in Si\(^{4+}\) rather than \(-98\) Ha, the allowed error is smaller and the factor on \(G_c\) is \((0.939\times98/71)^{1/3}\approx1.09\). For Si\(^{4+}\), \(\rho(0)=1757.27\) bohr\(^{-3}\) in this basis (Gaussians have no cusp, so this value is low by about 1.3 bohr\(^{-3}\), or 0.08%: extrapolation along the cusp gives 1758.6, which would raise \(s\) to 0.940 and the cusp-law value below to 213.8 mHa; the change of \(\rho(0)\) between ions used later is unaffected at the digits shown), and at \(G_c=204.86\) bohr\(^{-1}\) the cusp law gives \(16\times196\times1757.27/(3\times8.598\times10^6)=213.6\) mHa. Direct integration of the transformed s orbitals gives 211.4 mHa, lower by 1.1% of the cusp value, which is the size of the hydrogenic correction \(12/(5x^2)=1.1\%\). The 1s value \(T_Q=98.65\) mHa lies close to the 98.0 mHa above only because two unrelated reductions of the leading term are of similar size: screening in one case, \(V_{QQ}\) with \(3/(\pi x)=6.5\%\) in the other.

### How far this rules the method out

The error follows \(\rho(0)\), so at leading order the error of an energy difference between two states of the same atom follows \(\Delta\rho(0)\). Adding two 3s electrons to Si\(^{4+}\) raises \(\rho(0)\) to 1766.93 bohr\(^{-3}\), a change of 9.66. The cusp law gives \(16\times196\times9.66/(3\times8.598\times10^6)=1.174\) mHa, and the directly integrated tails differ by 1.167 mHa, a fraction 0.0055 of the Si\(^{4+}\) tail. Relative to the energy difference \(287.996-285.181=2.815\) Ha this is 0.04%. The cancellation is computed for these isolated ions only, but it shows that an unconverged total energy need not spoil a difference.

"Ruled out" is therefore a statement about cost. At \(\delta=10^{-3}\) the two-atom cell, at 8.6 GB per k-point, can be stored, and a difference like the one above is then estimated, from the kinetic tails of the isolated ions alone, to be good to about a millihartree. The price is a basis \(10^5\) times the pseudopotential one, rising to \(10^7\) when the error is to be 1 mHa per 1s electron, and storage that grows as the square of the cell size. With the bare Coulomb potential the method is impractical for silicon rather than impossible.

The result has limits. The expansion of \(\delta\) needs \(x\gg1\); at \(x=5\) two terms overshoot the diagonalized value by 11%. The scaling step holds for any potential of the form \(Z^2v(Zr)\), so a nuclear potential smoothed over a radius proportional to \(1/Z\) keeps the exponents 2 and 3, but it removes the cusp. The \(x^{-3}\) law and the value \(x=14.6\) are lost once the smoothing radius is no longer small compared with \(1/G_c\); a much smaller radius leaves them nearly unchanged. A finite nucleus ends the \(p^{-4}\) tail at the inverse nuclear radius, roughly \(10^4\) bohr\(^{-1}\) for silicon (a rough size), well above the cutoffs found here. Relativity introduces the speed of light as a second scale, so \(\delta\) depends on \(Z\alpha\) as well as on \(x\), with \(\alpha\) the fine-structure constant. For silicon \((Z\alpha)^2\) is roughly 0.01, but this measures the effect on the bulk of the orbital, not on the removed tail. The removed momenta exceed \(G_c\), and \(G_c/c=xZ\alpha\), with \(c=1/\alpha\) roughly 140 in atomic units, is about 1.5 at \(\delta=10^{-3}\) and about 7 at 1 mHa. At such momenta \(p^2/2\) is no longer the kinetic energy of a free electron, yet for the Dirac Hamiltonian this is not what sets the correction. At the rest energy the free resolvent is \((c\boldsymbol\alpha\cdot\mathbf p+\beta c^2-c^2)^{-1}=(c\boldsymbol\alpha\cdot\mathbf p+\beta c^2+c^2)/(c^2p^2)\), whose large-component block is \(2/p^2\) at every momentum, so the leading tail energy keeps its non-relativistic form. The corrections involve the small component and are of relative order \(Z\alpha\,G_c/c=x(Z\alpha)^2\), which for silicon is 0.15 at \(\delta=10^{-3}\) and 0.7 at 1 mHa. For one Dirac electron at a point nucleus, with all four components cut at \(G_c\), a separate numerical diagonalization, not part of the program whose output is shown below, gives a \(\delta\) that exceeds the non-relativistic value by a relative amount of about \(0.9\,x(Z\alpha)^2\); for silicon \(x\) rises from 14.6 to 15.4 at \(\delta=10^{-3}\) and from 69 to about 84 at 1 mHa, which multiplies \(N\) by about 1.16 and 1.8. With relativity the pure power laws in \(Z\) derived here are no longer exact for any \(Z\). They survive approximately where \(x(Z\alpha)^2\) is small, which holds roughly for silicon at \(\delta=10^{-3}\) but not at 1 mHa, and for heavy atoms \(Z\alpha\) itself is not small.

The output of the program follows.

## Table of computed values

```
log integral I = 0.500000 (dimensionless)
leading coefficient 32/(3 pi) = 3.3953
1/x coefficient: diagonalization -0.9542, -3/pi = -0.9549
relaxation falls as x^-n, n = 5.10
x = 5: delta diag 1.9735e-02, lead 2.7162e-02, two-term 2.1975e-02
x = 10: delta diag 2.9867e-03, lead 3.3953e-03, two-term 3.0711e-03
x = 20: delta diag 4.0141e-04, lead 4.2441e-04, two-term 4.0415e-04
3D Z=1 L=16 bohr N=4385 x_eff=3.987: delta 0.03470, radial 0.03469
3D Z=2 L=10 bohr N=8709 x_eff=4.010: delta 0.03424, radial 0.03423
Si lattice constant (rough input) 5.4 A = 10.20 bohr; primitive volume 265.7 bohr^3
target delta = 1e-03: x lead 15.030, x two-term 14.697
Z=1: x=14.633, Gc=14.63 1/bohr, Ecut=107.06 Ha, N counted 1.416e+04, formula 1.406e+04
Z=2: x=14.633, Gc=29.27 1/bohr, Ecut=428.25 Ha, N counted 1.126e+05, formula 1.124e+05
Z=6: x=14.633, Gc=87.80 1/bohr, Ecut=3854.3 Ha, N counted 3.037e+06, formula 3.036e+06
Z=14: x=14.633, Gc=204.86 1/bohr, Ecut=20985 Ha, N counted 3.857e+07, formula 3.857e+07
fitted exponents: Ecut ~ Z^2.0000, N ~ Z^2.997
fixed error 1 mHa: Gc(7)=303.2, Gc(14)=965.5 1/bohr (lead 970.1), Ecut ~ Z^3.342
pseudopotential cutoff (rough input) 10 Ha: N = 411
hydrogenic |E| Z=14: 98.0 Ha; error at target 98.0 mHa = 2.67 eV
Si delta=1e-3: x=14.63, Ecut=2.098e+04 Ha = 5.71e+05 eV, N=3.857e+07, N/N_ps=9.39e+04
  storage 2 atoms 8.641 GB, 64 atoms 8.848 TB; FFT 941^3 = 8.33e+08 points
Si dE=1 mHa: x=68.96, Ecut=4.661e+05 Ha = 1.268e+07 eV, N=4.037e+09, N/N_ps=9.82e+06
  storage 2 atoms 904.3 GB, 64 atoms 926 TB; FFT 4433^3 = 8.71e+10 points
RHF He charge 0: E=-2.8617 Ha, s=0.7060, s^(1/3)=0.8904, rho(0)=3.60 1/bohr^3
  Gc=29.27 1/bohr: TQ 1s 1.510 mHa, all s electrons 3.019 mHa, cusp law 3.060 mHa
RHF Si charge 4: E=-285.1809 Ha, s=0.9392, s^(1/3)=0.9793, rho(0)=1757.27 1/bohr^3
  Gc=204.86 1/bohr: TQ 1s 98.654 mHa, all s electrons 211.399 mHa, cusp law 213.648 mHa
RHF Si charge 2: E=-287.9959 Ha, s=0.9392, s^(1/3)=0.9793, rho(0)=1766.93 1/bohr^3
  Gc=204.86 1/bohr: TQ 1s 98.651 mHa, all s electrons 212.565 mHa, cusp law 214.822 mHa
Si2+ minus Si4+: TQ difference 1.167 mHa, cusp law 1.174 mHa, fraction 0.0055
```
